# Comments in the margin: the adder count of the Dadda multiplier

## What is counted

**On "partial-product array".** Let $A=\sum_i a_i2^i$ and $B=\sum_j b_j2^j$ be unsigned numbers of $N$ bits each, with $N\ge 3$. Their product is the sum of $N^2$ terms $a_ib_j2^{i+j}$. Each term is one bit, called a dot here, and it lies in column $c=i+j$, numbered from 0 at the least significant end. Column $c$ starts with

$$p(c)=\min(c+1,\;2N-1-c),\qquad 0\le c\le 2N-2 ,$$

dots. The AND gates that form the dots are not part of the count.

**On "full adder" and "half adder".** A full adder in column $c$ takes three dots of that column and returns a sum dot in column $c$ and a carry dot in column $c+1$. A half adder takes two dots and returns the same pair. A full adder thus lowers its own column by 2, a half adder by 1, and each raises the next column by 1.

**On "Dadda's rule".** The targets are $d_1=2$ and $d_{j+1}=\lfloor 3d_j/2\rfloor$. The first stage uses the largest target below $N$, and each later stage uses the next smaller target, down to 2. Within a stage of target $d$ the columns are visited from right to left. Let $h(c)$ be the height at the start of the stage and $k(c)$ the number of carries that column $c$ sends out during the stage. The excess is

$$e(c)=h(c)+k(c-1)-d .$$

If $e(c)\le 0$, the column gets no adder. If $e(c)>0$, it gets $\lfloor e(c)/2\rfloor$ full adders, and one half adder more if $e(c)$ is odd. Its height then becomes $d$, and it sends out $k(c)=\lceil e(c)/2\rceil$ carries. The adders of a stage work in parallel: their inputs are dots present at its start, while carries made in the stage count towards the heights it leaves.

**On the result.** The reduction to two rows takes

$$F=N^2-4N+3=(N-1)(N-3)\ \text{full adders},\qquad H=N-1\ \text{half adders},$$

and leaves a final carry-propagate adder of $2N-2$ bits. The adders inside this final adder belong to neither $F$ nor $H$.

**On the shape between stages.** Both derivations use a family of profiles with a ramp, a plateau and a fall:

$$h_D(c)=\begin{cases}c+1, & 0\le c\le D-2,\\ D, & D-1\le c\le 2N-D,\\ 2N-1-c, & 2N-D+1\le c\le 2N-2.\end{cases}$$

The claim, which each derivation proves in its own way, is that a stage of target $d$ leaves the profile $h_d$. The initial array is not $h_N$, because $h_N$ has $N$ dots in column $N$ and the array has $N-1$ there. That one missing dot is why the first stage needs its own line in the first derivation.

## First derivation: walking through the columns

**On a stage after the first.** Let the stage start from $h_D$ with $D<N$, let its target be $d<D$, and write $m=D-d$. Columns $0$ to $d-1$ hold at most $d$ dots and receive no carries, so they get no adder. The other columns fall into three groups.

*Ramp.* Take $c=d+i$ with $0\le i\le m-1$. The height is $d+1+i$. Suppose $i$ carries arrive, which is true at $i=0$. Then $e=2i+1$, so the column gets $i$ full adders and one half adder and sends out $i+1$ carries. This is the supposition for the next column, so it holds along the ramp.

*Plateau.* Take $D\le c\le 2N-D$. The height is $D$ and $m$ carries arrive, so $e=2m$. The column gets $m$ full adders and no half adder, and it sends out $m$ carries. There are $2N-2D+1$ such columns.

*Fall.* Take $c=2N-D+r$ with $1\le r\le m$. The height is $D-1-r$ and $m-r+1$ carries arrive, so $e=2(m-r)$. The column gets $m-r$ full adders and no half adder, and it sends out $m-r$ carries, which is the number needed for the next value of $r$.

At $r=m$, in column $2N-d$, the excess is zero. The column holds $d$ dots and sends out nothing, and all columns to its left keep their heights $2N-1-c$, which are below $d$. The profile left behind is $h_d$.

**On the sum over one such stage.** The half adders number $m=D-d$. The full adders number

$$\frac{m(m-1)}2+m(2N-2D+1)+\frac{m(m-1)}2=m(m+2N-2D)=(N-d)^2-(N-D)^2 .$$

The last step uses $m=(N-d)-(N-D)$ and $m+2N-2D=(N-d)+(N-D)$.

**On the first stage.** Now let $m=N-d$. The ramp runs from column $d$ to column $N-1$ as before and sends $m$ carries into column $N$. That column has height $N-1$, so $e=2m-1$. It gets $m-1$ full adders and one half adder and sends out $m$ carries. Column $N+r$, with $1\le r\le m$, has height $N-1-r$ and receives $m-r+1$ carries, so again $e=2(m-r)$. The stage ends at column $2N-d$ and leaves $h_d$. Its half adders number $m+1=N-d+1$, and its full adders number

$$\frac{m(m-1)}2+(m-1)+\frac{m(m-1)}2=m^2-1=(N-d)^2-1 .$$

The missing dot of column $N$ has turned one even excess into an odd one. This is the source of the extra half adder.

**On the telescoping.** Let the successive targets be $t_1>t_2>\dots>t_s=2$. Adding the stages gives

$$H=(N-t_1+1)+(t_1-t_2)+\dots+(t_{s-1}-2)=N-1,$$

$$F=\big[(N-t_1)^2-1\big]+\big[(N-t_2)^2-(N-t_1)^2\big]+\dots+\big[(N-2)^2-(N-t_{s-1})^2\big]=(N-2)^2-1 .$$

The last expression is $N^2-4N+3$. The intermediate targets cancel in both sums.

**On the width of the final adder.** The last profile is $h_2$: one dot in column 0 and two dots in each of the columns $1$ to $2N-2$. The dot in column 0 is already the lowest product bit. The other columns need an adder of $2N-2$ bits, whose carry out is product bit $2N-1$.

**On a run small enough for the margin.** For $N=6$ the targets are 4, 3 and 2.

- Target 4: columns 4 to 7 have excesses 1, 3, 3, 2.
- Target 3: column 3 has excess 1, and columns 4 to 8 have excess 2 each.
- Target 2: column 2 has excess 1, and columns 3 to 9 have excess 2 each.

Halving each excess and rounding down gives 15 full adders in total. The odd excesses give 5 half adders. The formulas give $36-24+3$ and $6-1$, the same numbers.

**On the single-precision significand.** With its leading bit written out, the significand has 24 bits. The stages of the 24 by 24 array are as follows.

| Largest height before | Target | Full adders | Half adders |
|---:|---:|---:|---:|
| 24 | 19 | 24 | 6 |
| 19 | 13 | 96 | 6 |
| 13 | 9 | 104 | 4 |
| 9 | 6 | 99 | 3 |
| 6 | 4 | 76 | 2 |
| 4 | 3 | 41 | 1 |
| 3 | 2 | 43 | 1 |

The columns of the table add up to 483 full adders and 23 half adders. The final adder has 46 bits.

## Second derivation: two balances

This derivation does not follow the excess from column to column. It uses two quantities that the adders change in a known way.

**On the first balance, the number of dots.** A full adder turns three dots into two. A half adder turns two dots into two. Hence the number of full adders equals the number of dots lost, wherever the adders stand.

**On the second balance, the capacity.** Give each dot in column $c$ the weight $2^c$, whatever its logic value, and call the sum of the weights the capacity. It is the number the array would represent if all its dots were 1. A full adder replaces $3\cdot2^c$ by $2^c+2^{c+1}=3\cdot2^c$ and leaves the capacity unchanged. A half adder replaces $2\cdot2^c$ by $3\cdot2^c$ and raises the capacity by $2^c$. The logic value represented is preserved in both cases. The capacity grows at a half adder because its two output dots can never both be 1.

**On reading half adders as binary digits.** In one stage a column gets at most one half adder. The capacity gained in a stage is therefore a sum of distinct powers of two. Since a binary numeral is unique, the gain names the columns in which the half adders stand.

**On the start.** Setting $D=N+1$ in $h_D$ gives a ramp up to column $N-1$, an empty plateau, and a fall from column $N$ on. This is the initial array $p(c)$. All stages can therefore be treated together: a stage starts from $h_D$ with $D\le N+1$, has a target $d<D$, and $m=D-d$.

**On the carries without a recursion.** Columns $0$ to $d-1$ get no adder, as their heights are at most $d$. Consider columns $d$ to $c$, and suppose that each of them ends the stage with $d$ dots. Their capacity balance, with the carries that leave column $c$ included, reads

$$k(c)\,2^{c+1}=W_c+Q_c,\qquad W_c=\sum_{j=d}^{c}\big(h_D(j)-d\big)2^j ,$$

where $Q_c$ is the sum of $2^j$ over the half adders in these columns. With at most one per column, $0\le Q_c\le 2^{c+1}-2^d<2^{c+1}$. Hence $k(c)$ is $W_c/2^{c+1}$ rounded up to an integer, and $Q_c$ is what the rounding adds, multiplied by $2^{c+1}$.

**On the sum $W_c$ in the fall.** Let $c=2N-D+r$ with $1\le r\le m$. Start from a constant height $D$ and subtract what is missing. In column $j$ of the ramp $D-1-j$ dots are missing, and in column $2N-D+s$ of the fall $s+1$ dots are missing:

$$W_c=m\sum_{j=d}^{c}2^j-\sum_{j=d}^{D-1}(D-1-j)2^j-\sum_{s=1}^{r}(s+1)2^{2N-D+s}.$$

The three sums, with their signs left out, are

$$m\,2^{c+1}-m\,2^d,\qquad 2^D-(m+1)2^d,\qquad r\,2^{r+1}\,2^{2N-D}=r\,2^{c+1}.$$

Therefore

$$W_c=(m-r)\,2^{c+1}-\big(2^D-2^d\big).$$

From $D\le N+1$ follows $c+1\ge 2N-D+2\ge D$, so $0<2^D-2^d<2^{c+1}$. Rounding up gives

$$k(c)=m-r,\qquad Q_c=2^D-2^d .$$

**On the supposition about the heights.** The columns from $d$ to $2N-D$ start above $d$, so the rule brings them to $d$, and each sends out at least one carry. The first column of the fall starts with $D-2$ dots and receives at least one carry, so its excess is at least $m-1\ge0$, and it ends at $d$ too. If columns up to $2N-D+r$ with $r<m$ end at $d$, the next one receives $m-r$ carries and has the excess

$$(D-2-r)+(m-r)-d=2(m-r-1)\ge0 ,$$

so it also ends at $d$. This covers all columns up to $2N-d$, where $r=m$ and $k=0$. Columns further left stay untouched. The stage leaves $h_d$, and the next one starts from it.

**On the half adders.** The capacity gained in the stage is

$$2^D-2^d=2^d+2^{d+1}+\dots+2^{D-1}.$$

So one half adder stands in each of the columns $d$ to $D-1$. The first stage, with $D=N+1$, fills columns $t_1$ to $N$. The second fills columns $t_2$ to $t_1-1$, and so on down to column 2. Over the whole reduction each of the columns $2$ to $N$ holds one half adder, and no other column holds any. Hence $H=N-1$. For the 24-bit significand they stand in columns 2 to 24.

**On the full adders.** The initial array has $N^2$ dots, and the last profile $h_2$ has $1+2(2N-2)=4N-3$. By the first balance,

$$F=N^2-(4N-3)=N^2-4N+3 .$$

For the 24-bit significand, 576 dots shrink to 93, and the difference is 483 full adders. The two-dot columns $1$ to $2N-2$ of $h_2$ again give the final adder $2N-2$ bits.

**On fewer half adders.** The balances hold for any network of full and half adders, in any order. Suppose such a network takes the initial array to $h_2$. It then has $N^2-4N+3$ full adders, and its half adders supply the capacity

$$\big(4^N-3\big)-\big(2^N-1\big)^2=2^{N+1}-4=2^2+2^3+\dots+2^N .$$

Two equal powers of two can be merged into one higher power, which lowers their number by one. Repeating this ends at the binary numeral, so no sum of powers of two with this value has fewer than $N-1$ terms. Dadda's rule therefore reaches the least number of half adders among all networks with this end profile.

## What each route assumes

**Common to both.** The operands are unsigned and of equal length $N\ge3$, and all $N^2$ dots are present. No dot is a known constant, so no adder is simplified. The reduction uses full adders and half adders alone. For $N=2$ the array already has two rows, no stage is run, and the formulas do not apply.

**The first route.** It assumes the rule in its full detail: the visit from right to left, and the choice of adders by the size and parity of the excess. In return it gives the number of full adders in each column and stage.

**The second route.** It assumes that adders follow the two balances, that a column with positive excess ends at the target, and that it gets at most one half adder per stage. The total $F$ follows from the end profile alone. The total $H$ also needs the limit of one half adder per column and stage, because the capacity by itself gives a lower bound.

**On the factor 3/2.** Neither count uses the ratio of successive targets. The ratio secures the parallel work: the adders of a column must find their inputs among the dots present at the start of the stage. Let $D$ be the largest height before a stage, which is $N$ for the first one. The choice of targets gives $D\le 3d/2$, hence $2m\le d$ and $3m\le D$ with $m=D-d$. The demands are then met group by group:

- Ramp: $3i+2\le d+1+i$ means $2i+1\le d$, which follows from $i\le m-1$.
- Plateau: $3m\le D$.
- Fall: $3(m-r)\le D-1-r$ means $3m\le D+2r-1$, which follows from $r\ge1$.
- Column $N$ in the first stage: $3(m-1)+2\le N-1$ means $3m\le N$.

Any other descending list of targets that ends at 2 and meets these demands has the same totals, since the intermediate targets cancel.